\section*{Common tangents and competing phases of a gated monolayer, part 1}

(Sections cited here and not found follow in the second part.)

\section{Charge exchange and the choice of phase}

A crystalline monolayer lies on a gate dielectric and can take either of two structures, phase A or phase B. A metal gate on the far side of the dielectric exchanges electrons with the layer through an external circuit. Two calculations suggest themselves for finding the stable phase. One gives both phases the same charge and compares their energies. The other connects both to the same voltage source. The problem is to find how the two answers are related.

The layer is clamped to the dielectric, so a cell has the same area $a$ in both phases. Let $n\ge 0$ be the number of electrons per cell moved from gate to layer. Let $F_i(n)$, with $i=A,B$, be the Helmholtz free energy per cell of the whole neutral system of layer, dielectric and gate, with the layer uniformly in phase $i$. The temperature is fixed. Atomic units are used in the algebra, so the elementary charge is one, and a voltage $V$ is numerically an energy per electron. Positive $V$ makes the gate positive and draws electrons into the layer.

\subsection*{(a) What is minimized at fixed voltage?}

Relate $dF_i/dn$ to the voltage, and find the function that decides between the phases when a source holds $V$ fixed.

\textbf{Solution.} Let $\mu_{\rm layer}$ and $\mu_{\rm gate}$ be the electrochemical potentials of electrons in the two conductors, electrostatic energy included. Moving $dn$ electrons removes $\mu_{\rm gate}\,dn$ from the gate and adds $\mu_{\rm layer}\,dn$ to the layer, so
\begin{equation}
\frac{dF_i}{dn}=\mu_{\rm layer}-\mu_{\rm gate}.
\end{equation}
The source takes an electron from its positive terminal, the gate, and delivers it to the negative terminal, the layer. It does work $V$ on each electron. After $n$ electrons its own energy has fallen by $nV$, and system and source together have free energy $F_i(n)-nV$. At fixed $V$ the charge adjusts until this is least:
\begin{equation}
\Phi_i(V)=\min_n\,[F_i(n)-nV],\qquad F_i'(n_i)=V. \label{eq:phi}
\end{equation}
The second relation, in which $n_i(V)$ is the minimizing charge, holds when the minimum is not at the end point $n=0$. The phase with the lower $\Phi_i$ is stable. Differentiating $\Phi_i=F_i(n_i)-n_iV$ gives
\begin{equation}
\frac{d\Phi_i}{dV}=\left[F_i'(n_i)-V\right]\frac{dn_i}{dV}-n_i=-n_i, \label{eq:dphi}
\end{equation}
since the bracket vanishes. The phase that holds more charge therefore gains more from a rising voltage.

\subsection*{(b) What is the equilibrium at fixed total charge?}

The layer is now disconnected with an average of $n$ electrons per cell. It may split into domains of A and B, between which electrons can flow. Find the conditions for coexistence, and show that they give a minimum rather than just a stationary point.

\textbf{Solution.} Let the domains be much wider than their distance from the gate. The charge of each domain is then neutralized by the gate charge facing it, so distant domains hardly interact and their free energies add. Let the energy of the boundaries be negligible too; part (j) returns to this. With a fraction $x$ of the cells in A,
\begin{equation}
F_{\rm mix}=xF_A(n_A)+(1-x)F_B(n_B),\qquad xn_A+(1-x)n_B=n.
\end{equation}
Introduce a multiplier $\lambda$ for the constraint and make
\begin{equation}
xF_A(n_A)+(1-x)F_B(n_B)-\lambda\,[xn_A+(1-x)n_B-n]
\end{equation}
stationary. The derivatives with respect to $n_A$, $n_B$ and $x$ give
\begin{align}
x\,[F_A'(n_A)-\lambda]&=0,\\
(1-x)\,[F_B'(n_B)-\lambda]&=0,\\
F_A(n_A)-F_B(n_B)-\lambda(n_A-n_B)&=0.
\end{align}
For $0<x<1$ the first two say that both slopes equal $\lambda$, which by part (a) is a voltage. Call it $V_t$. The third then fixes its value:
\begin{equation}
F_A'(n_A)=F_B'(n_B)=V_t=\frac{F_B(n_B)-F_A(n_A)}{n_B-n_A}. \label{eq:tangent}
\end{equation}
One straight line touches both curves. Rearranged, the last equality is $F_A(n_A)-n_AV_t=F_B(n_B)-n_BV_t$, or $\Phi_A(V_t)=\Phi_B(V_t)$. The common tangent is thus also the condition for a phase change at fixed voltage.

To show that this is a minimum, assume that both curves are strictly convex, $F_i''>0$. Let
\begin{equation}
T(n)=F_A(n_A)+V_t(n-n_A)
\end{equation}
be the common tangent. A strictly convex curve lies above its tangent except at the point of contact, so $F_A(p)\ge T(p)$ and $F_B(q)\ge T(q)$ for any charges $p$ and $q$. For any mixture with average charge $n$,
\begin{equation}
xF_A(p)+(1-x)F_B(q)\ge xT(p)+(1-x)T(q)=T(n),
\end{equation}
where the last step uses the linearity of $T$. The bound is reached with $p=n_A$, $q=n_B$ and the fraction
\begin{equation}
x=\frac{n_B-n}{n_B-n_A}, \label{eq:lever}
\end{equation}
which lies between zero and one when $n$ is between $n_A$ and $n_B$. In that interval charging changes the amounts of the two phases but not their charges, and the voltage stays at $V_t$.

\subsection*{(c) Where does the uniform-phase crossing lie?}

Suppose that at equal charge phase A always requires the higher voltage,
\begin{equation}
F_A'(n)>F_B'(n), \label{eq:order}
\end{equation}
and that A is stable at low voltage and B at high voltage. Show that $V_t$ is unique, and locate the charge $n^*$ at which $F_A(n^*)=F_B(n^*)$.

\textbf{Solution.} Compare the charges of the phases at the same voltage. From (\ref{eq:order}),
\begin{equation}
F_B'(n_A(V))<F_A'(n_A(V))=V=F_B'(n_B(V)).
\end{equation}
Convexity makes $F_B'$ an increasing function, so $n_B(V)>n_A(V)$. Equation (\ref{eq:dphi}) then gives
\begin{equation}
\frac{d}{dV}(\Phi_A-\Phi_B)=n_B(V)-n_A(V)>0.
\end{equation}
The difference passes from negative to positive by assumption, and because it rises steadily it does so once. This is the single voltage $V_t$.

The difference $F_A(n)-F_B(n)$ also rises steadily, by (\ref{eq:order}). At $n_A$ the curve $F_A$ touches the common tangent while $F_B$ lies above it, so the difference is negative. At $n_B$ the roles are exchanged and it is positive. Its single zero therefore obeys
\begin{equation}
n_A<n^*<n_B.
\end{equation}
The charge at which two uniform phases have equal energy is not the charge of either phase at the transition.

\subsection*{(d) When do the two calculations disagree?}

Choose the uniform phase with the lower $F_i$ at a given $n$. Read off its voltage $F_i'(n)$, and then ask which phase is stable at that voltage. Find the charges for which the answer changes.

\textbf{Solution.} For $n<n^*$ the fixed-charge comparison selects A, whose voltage is $F_A'(n)$. Since $F_A'$ increases and equals $V_t$ at $n_A$, there are two cases. If $n<n_A$, the voltage is below $V_t$ and A is confirmed. If $n_A<n<n^*$, the voltage is above $V_t$ and B is stable.

For $n>n^*$ the comparison selects B, whose voltage is $F_B'(n)$. If $n^*<n<n_B$, this voltage is below $V_t$ and A is stable. If $n>n_B$, it is above $V_t$ and B is confirmed. At $n^*$ itself the fixed-charge comparison is a tie. At the end points $n_A$ and $n_B$ the fixed-voltage comparison is one.

The verdicts thus contradict each other throughout the open interval $(n_A,n_B)$, apart from $n^*$, and agree outside the closed one. Neither calculation need contain a numerical error. Within the interval, a uniform layer is not the equilibrium state at fixed total charge, because part (b) found a mixture of lower energy. Once mixtures are admitted, fixed charge and fixed voltage describe the same transition. The conflict comes from restricting the fixed-charge comparison to uniform phases.

\subsection*{(e) What is the free energy of a simple gated layer?}

Let A be a semiconductor of electron affinity $w_A$ and B a metal of work function $w_B$. The gate has work function $W_g$. Between layer and gate lie a vacuum gap $s$ and a dielectric of thickness $d$ and relative permittivity $\epsilon$. Construct $F_i(n)$ with a constant density of states $g_i$ per cell and electrons at zero temperature.

\textbf{Solution.} Removing $n$ electrons from the gate to vacuum costs $W_gn$, and placing them at the lowest free level of the layer returns $w_in$. Dipoles at the interfaces are neglected. Filling the levels up to an energy $\varepsilon_F$ above the lowest free one gives
\begin{equation}
n=g_i\varepsilon_F,\qquad \int_0^{\varepsilon_F}g_i\varepsilon\,d\varepsilon=\frac{g_i\varepsilon_F^2}{2}=\frac{n^2}{2g_i}.
\end{equation}
For a parabolic band of mass $m$ with spin and valley degeneracies $g_s$ and $g_v$, a circle of radius $k$ contains $g_sg_va\,\pi k^2/(2\pi)^2$ states per cell. With $k^2=2m\varepsilon$,
\begin{equation}
g_A=\frac{g_sg_v\,m\,a}{2\pi}.
\end{equation}
The charge density $n/a$ produces a field $4\pi n/a$ in the gap and $4\pi n/(a\epsilon)$ in the dielectric. The field energy per cell is
\begin{equation}
\frac{a}{8\pi}\left[s\left(\frac{4\pi n}{a}\right)^2+\epsilon d\left(\frac{4\pi n}{a\epsilon}\right)^2\right]
=\frac{2\pi\ell n^2}{a},\qquad \ell=s+\frac d\epsilon. \label{eq:ell}
\end{equation}
The length $\ell$ is the vacuum distance of an equivalent gate. With $E_i$ the free energy of the neutral phase, the sum is
\begin{equation}
F_i=E_i+\alpha_in+\frac{\kappa_i}{2}n^2,\quad \alpha_i=W_g-w_i,\quad \kappa_i=\frac1{g_i}+\frac{4\pi\ell}{a}. \label{eq:model}
\end{equation}
Since $\kappa_i>0$, the curves are strictly convex.

\subsection*{(f) What does the model predict for equal stiffness?}

Set $\kappa_A=\kappa_B=\kappa$, and write $\Delta=E_B-E_A>0$ and $\delta=w_B-w_A>0$. Solve for the transition, and find when the solution ceases to apply.

\textbf{Solution.} Note that $\alpha_A-\alpha_B=\delta$. Equal slopes require
\begin{equation}
\alpha_A+\kappa n_A=\alpha_B+\kappa n_B
\quad\Rightarrow\quad n_B-n_A=\frac\delta\kappa. \label{eq:width}
\end{equation}
At the minimizing charge $V=\alpha_i+\kappa n_i$, so
\begin{equation}
\Phi_i=E_i+\alpha_in_i+\tfrac12\kappa n_i^2-n_i(\alpha_i+\kappa n_i)=E_i-\tfrac12\kappa n_i^2.
\end{equation}
Equality of $\Phi_A$ and $\Phi_B$ gives
\begin{equation}
\Delta=\frac\kappa2(n_B-n_A)(n_B+n_A)=\frac\delta2(n_B+n_A).
\end{equation}
The sum of the charges is $2\Delta/\delta$ and their difference is $\delta/\kappa$. Hence
\begin{equation}
n_{A}=\frac\Delta\delta-\frac{\delta}{2\kappa},\qquad n_{B}=\frac\Delta\delta+\frac{\delta}{2\kappa}. \label{eq:closed}
\end{equation}
Averaging the two expressions for the common slope gives
\begin{equation}
V_t=W_g-\frac{w_A+w_B}{2}+\frac{\kappa\Delta}{\delta}. \label{eq:vt}
\end{equation}
For the uniform phases $F_A-F_B=\delta n-\Delta$, so $n^*=\Delta/\delta$, midway between $n_A$ and $n_B$.

A thicker dielectric raises $\kappa$ and narrows the interval of conflict, while $n^*$ stays put because both phases carry the same field energy at equal charge. The voltage discrepancy does not shrink: at $n^*$ the two uniform phases lie at $V_t\pm\delta/2$, whatever the thickness.

The solution needs $n_A>0$, or $\Delta>\delta^2/(2\kappa)$. Otherwise B takes over while A is still neutral, with the Fermi level in its gap. Then $\Phi_A=E_A$, and the transition follows from $\Delta=\kappa n_B^2/2$, that is
\begin{equation}
n_A=0,\qquad V_t=\alpha_B+\sqrt{2\kappa\Delta},
\end{equation}
provided that this voltage does not already draw holes into A. The supporting line then pivots on the corner of $F_A$ at $n=0$ instead of being tangent to it.

\section{A silicon dioxide gate and the limits of the model}

The symbols carried over are these. $F_i(n)$ is the free energy per cell with $n$ electrons moved from gate to layer, and $V=F_i'(n)$. $\Phi_i(V)$ is the minimum of $F_i-nV$. The common tangent has slope $V_t$ and touches $F_A$ at $n_A$ and $F_B$ at $n_B$; the uniform phases cross at $n^*$ between them. In the gate model (\ref{eq:model}), $\alpha_i=W_g-w_i$, $\kappa_i=1/g_i+4\pi\ell/a$ and $\ell=s+d/\epsilon$. The neutral phases differ by $\Delta=E_B-E_A$, and their levels by $\delta=w_B-w_A$. We set $E_A=0$.

\subsection*{(g) How large is the interval of conflict?}

The gate oxide is SiO$_2$ with $d=5$ nm and, as rough values, $\epsilon=3.9$ and $s=0.3$ nm. The layer has round model parameters: $a=0.11$ nm$^2$, $\Delta=0.010$ eV, $w_A=4.0$ eV, $w_B=4.8$ eV, and in A a mass of 0.5 electron masses with $g_sg_v=4$. The gate has $W_g=4.5$ eV. The densities of states are $g_A=0.460$ and $g_B=1.000$ per eV per cell. Here $\Delta$ is the free-energy difference at 300 K, lattice vibrations included. Find the transition without assuming equal stiffness, and exhibit two contradictory states.

\textbf{Solution.} The equivalent distance is $\ell=0.3+5/3.9=1.582$ nm. In ordinary units the squared charge in $4\pi\ell/a$ becomes 1.44 eV nm, so
\begin{equation}
\kappa_A=\frac1{0.460}+\frac{4\pi(1.44)(1.582)}{0.11}=262.4\ {\rm eV},
\end{equation}
and likewise $\kappa_B=261.25$ eV. Band filling supplies 0.83\% of $\kappa_A$; the rest is the gate. Several digits are kept below because small differences are needed, not because the parameters are known so well.

Minimizing $F_i-nV$ gives $n_i=(V-\alpha_i)/\kappa_i$ and $\Phi_i=E_i-(V-\alpha_i)^2/(2\kappa_i)$. Equality of the two $\Phi_i$ requires
\begin{equation}
\frac{(V_t-\alpha_B)^2}{\kappa_B}-\frac{(V_t-\alpha_A)^2}{\kappa_A}=2\Delta. \label{eq:unequal}
\end{equation}
With $\alpha_A=0.5$ eV and $\alpha_B=-0.3$ eV the solution is $V_t=3.343$ V, as substitution confirms:
\begin{equation}
\frac{3.643^2}{261.25}-\frac{2.843^2}{262.43}=0.0508-0.0308=0.0200\ {\rm eV}.
\end{equation}
The charges are $n_A=2.843/262.43=0.01083$ and $n_B=3.643/261.25=0.01394$ electrons per cell. The crossing follows from
\begin{equation}
\delta n^*+\tfrac12(\kappa_A-\kappa_B)n^{*2}=\Delta,
\end{equation}
which gives $n^*=0.01239$. Equations (\ref{eq:closed}) and (\ref{eq:vt}), with $\kappa_A$ used for both phases, give $n^*=0.01250$ and 3.38 V; that voltage is 1.1\% above the solution of (\ref{eq:unequal}).

As charge densities, $n_A$, $n^*$ and $n_B$ are 1.58, 1.80 and 2.03 $\mu$C/cm$^2$, or $0.98$, $1.13$ and $1.27\times10^{-3}$ electrons per \AA$^2$. The interval of conflict is about a quarter as wide as $n^*$ is large.

Take first $n=0.01161$, midway between $n_A$ and $n^*$. At fixed charge,
\begin{align}
F_B-F_A&=\Delta-\delta n-\tfrac12(\kappa_A-\kappa_B)n^2\nonumber\\
&=0.01000-0.00929-0.00008=0.0006\ {\rm eV},
\end{align}
or 0.63 meV per cell with unrounded terms, in favour of A. The voltage of A in this state is $0.5+262.43\times0.01161=3.547$ V, which exceeds $V_t$. At that voltage B wins, by 0.63 meV per cell.

At $n=0.01317$, midway between $n^*$ and $n_B$, B wins at fixed charge by 0.63 meV per cell. Its voltage is 3.140 V, below $V_t$, and there A wins by 0.63 meV per cell. The near equality of the four margins follows from the equal-stiffness model. There the fixed-charge margin is $\delta|n-n^*|$. The difference $\Phi_A-\Phi_B$ has slope $\delta/\kappa$ in $V$, and $V-V_t=\kappa(n-n_A)$ on curve A, so the fixed-voltage margin is $\delta(n-n_A)$. Midway between $n_A$ and $n^*$ the two are equal; on curve B the same holds with $n_B$.

A mixture resolves the contradiction. At total charge $n^*$, equation (\ref{eq:lever}) gives the fraction of A as
\begin{equation}
x=\frac{0.013944-0.012387}{0.013944-0.010833}=0.50,
\end{equation}
and a direct minimization over the fraction and the domain charges gives 0.501.

With all else held fixed, oxides of 2, 5 and 20 nm give intervals of 0.88, 0.45 and 0.13 $\mu$C/cm$^2$, while $V_t$ rises from 1.8 to 3.3 and 11.2 V. The narrowing is that of (\ref{eq:width}).

The fixed-charge comparison of uniform phases and the fixed-voltage comparison contradict each other between $n_A$ and $n_B$, except at $n^*$, and a mixture of the two phases resolves the conflict, as the SiO$_2$ example shows in numbers. It remains to ask whether the tangent can be drawn through charged-cell energies, how far temperature and exchange move the transition, and which equilibrium a device can reach.
